# Elastic Energy Density of a Piezoelectric Actuator: Ideal Limit and First Correction: a program that tests the result

```python
"""Work available from a linear piezoelectric actuator.

Result under test: starting unloaded at rest length, with a field that only
rises and a bar never pressed below rest length, the greatest work per active
volume is Y*S0**2/2.
Y: short-circuit Young's modulus; S0: free strain at full field.
Stress on the load is positive in compression. In the electrical part the
tensile stress T is positive: S = T/Y + d*E, D = d*T + eps*E.
The chain model finds equilibrium of many elastic layers in series.
Material data other than Y and S0 are rough values for soft PZT ceramic.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

Y = 50e9
S0 = 1e-3
field = 2e6
eps_r = 3000.0
density = 7800.0
heat_capacity = 420.0
length = 20e-3
area = 1e-4
layer = 60e-6
loss_tangent = 0.10
stress_cap = 30e6
soft_modulus = 30e9
breakdown = 8e6
passive = 0.10
temp_rise = 20.0
expansion = 5e-6
d_temp_coeff = 2e-3

volume = length * area
stiffness = Y * area / length
blocked_stress = Y * S0
w = 0.5 * Y * S0**2


def chain_matrix(n):
    """Stiffness matrix of n equal layers, lower end fixed."""
    k = Y * area / (length / n)
    matrix = np.zeros((n, n))
    for i in range(n):
        matrix[i, i] += k
        if i > 0:
            matrix[i - 1, i - 1] += k
            matrix[i, i - 1] -= k
            matrix[i - 1, i] -= k
    return matrix, k


def end_displacement(free_strains, load_stiffness=0.0, force=0.0):
    """Equilibrium displacement of the loaded end of the chain."""
    n = len(free_strains)
    matrix, k = chain_matrix(n)
    rhs = np.zeros(n)
    for i, strain in enumerate(free_strains):
        push = k * strain * length / n
        rhs[i] += push
        if i > 0:
            rhs[i - 1] -= push
    matrix[-1, -1] += load_stiffness
    rhs[-1] -= force
    return np.linalg.solve(matrix, rhs)[-1]


active = np.full(20, S0)

# Free stroke, blocked force and the load line from chain equilibrium.
stroke = end_displacement(active)
assert np.isclose(stroke, S0 * length, rtol=1e-9)
hard = 1e6 * stiffness
blocked_force = hard * end_displacement(active, load_stiffness=hard)
assert np.isclose(blocked_force, blocked_stress * area, rtol=1e-5)

# Slow release from the blocked state: integrate force over displacement.
forces = np.linspace(blocked_stress * area, 0.0, 101)
positions = np.array([end_displacement(active, force=f) for f in forces])
release_work = trapezoid(forces, positions) / volume
assert np.isclose(release_work, w, rtol=1e-8)


def path_work(free_strain, strain):
    return trapezoid(Y * (free_strain - strain), strain)


# Search of admissible paths, smooth and noisy, for a violation of the ceiling.
rng = np.random.default_rng(4)
t = np.linspace(0.0, 1.0, 2001)
best = -np.inf
path_count = 3000
for trial in range(path_count):
    a = 10 ** rng.uniform(-2, 1)
    b = 10 ** rng.uniform(-1, 1.5)
    free_path = S0 * t**a
    strain_path = S0 * rng.uniform(0.5, 1.5) * t**b
    if trial % 2:
        noise = rng.uniform(0, 0.05) * S0 * rng.random(t.size)
        noise[0] = 0.0
        strain_path = strain_path + noise
    best = max(best, path_work(free_path, strain_path))
assert best <= w * (1 + 1e-9)
assert best > 0.97 * w

# Pressing the bar below rest length first breaks the ceiling.
pre_free = np.array([0.0, 0.0, S0, S0])
pre_strain = np.array([0.0, -S0 / 2, -S0 / 2, S0])
pre_work = path_work(pre_free, pre_strain)
pre_peak = np.max(Y * (pre_free - pre_strain))
assert np.isclose(pre_work, 2 * w, rtol=1e-10)


# Spring load: maximize the energy found from chain equilibrium.
def spring_energy(log_ratio):
    k_load = stiffness * np.exp(log_ratio)
    x = end_displacement(active, load_stiffness=k_load)
    return 0.5 * k_load * x**2 / volume


fit = minimize_scalar(lambda q: -spring_energy(q), bounds=(-4, 3),
                      method="bounded", options={"xatol": 1e-7})
spring_ratio = np.exp(fit.x)
spring_work = -fit.fun
assert abs(spring_ratio - 1) < 1e-3
assert np.isclose(spring_work, Y * S0**2 / 8, rtol=1e-6)


# Constant load picked up from a stop at rest length.
def constant_energy(fraction):
    force = fraction * blocked_stress * area
    return force * end_displacement(active, force=force) / volume


fit = minimize_scalar(lambda q: -constant_energy(q), bounds=(0, 1),
                      method="bounded", options={"xatol": 1e-7})
constant_fraction = fit.x
constant_work = -fit.fun
assert abs(constant_fraction - 0.5) < 1e-3
assert np.isclose(constant_work, Y * S0**2 / 4, rtol=1e-6)

# The same weight carried throughout is lifted by the full free stroke.
weight = 0.5 * blocked_stress * area
lift = (end_displacement(active, force=weight)
        - end_displacement(np.zeros(20), force=weight))
carried_work = weight * lift / volume
assert np.isclose(carried_work, 0.5 * blocked_stress * S0, rtol=1e-8)

# Electrical account: charge while blocked, then release at fixed voltage.
d = S0 / field
eps = eps_r * epsilon_0
k2 = d**2 * Y / eps
assert 0 < k2 < 1
ramp = np.linspace(0, 1, 501)
E_path = np.concatenate([field * ramp, np.full(501, field)])
T_path = np.concatenate([-Y * d * field * ramp,
                         -Y * d * field * (1 - ramp)])
S_path = T_path / Y + d * E_path
D_path = d * T_path + eps * E_path
source = trapezoid(E_path, D_path)
output = -trapezoid(T_path, S_path)
stored = 0.5 * (E_path[-1] * D_path[-1] + T_path[-1] * S_path[-1])
assert np.isclose(source - stored, output, rtol=1e-9)
assert np.isclose(source, 0.5 * eps * field**2 + w, rtol=1e-9)
assert np.isclose(output / source, k2 / (1 + k2), rtol=1e-9)

# Release with the leads open: the charge stays at its blocked value.
D_blocked = D_path[500]
T_open = -Y * d * field * (1 - ramp)
E_open = (D_blocked - d * T_open) / eps
S_open = T_open / Y + d * E_open
open_work = -trapezoid(T_open, S_open)
assert np.isclose(open_work, (1 - k2) * w, rtol=1e-9)

# Ceiling when stress on the load must not pass the switching onset.
strain_grid = np.linspace(0, S0, 20001)
cap_work = trapezoid(np.minimum(stress_cap, Y * (S0 - strain_grid)),
                     strain_grid)
assert np.isclose(cap_work, stress_cap * S0 - stress_cap**2 / (2 * Y),
                  rtol=1e-6)

# Passive layers in series, by release of a chain with inactive members.
mixed = active.copy()
mixed[:int(round(passive * mixed.size))] = 0.0
mixed_block = hard * end_displacement(mixed, load_stiffness=hard)
mixed_forces = np.linspace(mixed_block, 0, 51)
mixed_x = [end_displacement(mixed, force=f) for f in mixed_forces]
passive_work = trapezoid(mixed_forces, mixed_x) / volume
assert np.isclose(passive_work, (1 - passive)**2 * w, rtol=1e-5)

# Softer bar with the same free strain: integrate its own load line.
soft_work = trapezoid(soft_modulus * (S0 - strain_grid), strain_grid)
assert np.isclose(soft_work / w, soft_modulus / Y, rtol=1e-8)

# Dielectric loss of an unloaded bar (constant-stress permittivity) for one
# unipolar sinusoidal cycle from zero to full field.
phase = np.linspace(0, 2 * np.pi, 4001)
E_cycle = field / 2 * (1 - np.cos(phase))
D_cycle = eps * field / 2 * (1 - np.cos(phase)
                             - loss_tangent * np.sin(phase))
loss = abs(trapezoid(E_cycle, D_cycle))
assert np.isclose(loss, np.pi * eps * loss_tangent * field**2 / 4, rtol=1e-5)
heating = loss / (density * heat_capacity)

# Lowest longitudinal resonance with one end fixed.
n = 150
matrix, _ = chain_matrix(n)
masses = np.full(n, density * volume / n)
masses[-1] /= 2
lowest = eigh(matrix, np.diag(masses), eigvals_only=True,
              subset_by_index=[0, 0])[0]
resonance = np.sqrt(lowest) / (2 * np.pi)
assert np.isclose(resonance, np.sqrt(Y / density) / (4 * length), rtol=1e-4)

thermal_strain = expansion * temp_rise
temp_energy_change = (1 + d_temp_coeff * temp_rise)**2 - 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Young modulus", Y / 1e9, "GPa")
show("free strain", 100 * S0, "percent")
show("drive field", field / 1e6, "kV/mm")
show("layer thickness", layer * 1e6, "um")
show("drive voltage", field * layer, "V")
show("stack length", length * 1e3, "mm")
show("stack cross-section", area * 1e6, "mm^2")
show("stack volume", volume * 1e6, "cm^3")
show("density (rough)", density, "kg/m^3")
show("free stroke", stroke * 1e6, "um")
show("blocked stress", blocked_stress / 1e6, "MPa")
show("blocked force", blocked_force / 1e3, "kN")
show("actuator stiffness", stiffness / 1e6, "N/um")
show("ideal energy density", release_work / 1e3, "kJ/m^3")
show("same, per volume in cm^3", release_work / 1e3, "mJ/cm^3")
show("ideal energy per mass", release_work / density, "J/kg", 3)
show("ideal energy of stack", release_work * volume * 1e3, "mJ")
show("admissible paths tried", path_count)
show("best path / ceiling", best / w)
show("precompressed path work", pre_work / 1e3, "kJ/m^3")
show("its peak stress", pre_peak / 1e6, "MPa")
show("best spring / actuator stiffness", spring_ratio)
show("best spring work", spring_work / 1e3, "kJ/m^3")
show("best constant load / blocked", constant_fraction)
show("best constant-load work", constant_work / 1e3, "kJ/m^3")
show("carried-weight work, half blocked", carried_work / 1e3, "kJ/m^3")
show("piezoelectric coefficient d", d * 1e12, "pm/V")
show("relative permittivity (rough)", eps_r)
show("coupling k squared", k2, "", 3)
show("source energy", source / 1e3, "kJ/m^3", 3)
show("energy left stored", stored / 1e3, "kJ/m^3", 3)
show("delivered / source energy", output / source, "", 3)
show("open-lead release work", open_work / 1e3, "kJ/m^3", 3)
show("switching-onset stress (rough)", stress_cap / 1e6, "MPa")
show("stress-capped work", cap_work / 1e3, "kJ/m^3")
show("large-signal modulus (rough)", soft_modulus / 1e9, "GPa")
show("work at that modulus", soft_work / 1e3, "kJ/m^3")
show("passive length fraction", passive)
show("work with passive layers", passive_work / 1e3, "kJ/m^3")
show("loss tangent (rough)", loss_tangent)
show("dielectric loss per cycle", loss / 1e3, "kJ/m^3", 2)
show("heat capacity (rough)", heat_capacity, "J/(kg K)")
show("adiabatic heating per cycle", heating * 1e3, "mK", 2)
show("heating rate at 100 Hz", heating * 100, "K/s", 2)
show("temperature rise considered", temp_rise, "K")
show("expansion coefficient (rough)", expansion * 1e6, "ppm/K")
show("thermal / free strain", thermal_strain / S0, "", 2)
show("d change per kelvin (rough)", 100 * d_temp_coeff, "percent")
show("energy change from d", 100 * temp_energy_change, "percent", 2)
show("breakdown field (rough)", breakdown / 1e6, "kV/mm")
show("drive / breakdown field", field / breakdown, "", 2)
show("lowest longitudinal resonance", resonance / 1e3, "kHz", 3)
print("all good")
```

Output:

```
Young modulus: 50 GPa
free strain: 0.1 percent
drive field: 2 kV/mm
layer thickness: 60 um
drive voltage: 120 V
stack length: 20 mm
stack cross-section: 100 mm^2
stack volume: 2 cm^3
density (rough): 7800 kg/m^3
free stroke: 20 um
blocked stress: 50 MPa
blocked force: 5 kN
actuator stiffness: 250 N/um
ideal energy density: 25 kJ/m^3
same, per volume in cm^3: 25 mJ/cm^3
ideal energy per mass: 3.21 J/kg
ideal energy of stack: 50 mJ
admissible paths tried: 3000
best path / ceiling: 0.9987
precompressed path work: 50 kJ/m^3
its peak stress: 75 MPa
best spring / actuator stiffness: 1
best spring work: 6.25 kJ/m^3
best constant load / blocked: 0.5
best constant-load work: 12.5 kJ/m^3
carried-weight work, half blocked: 25 kJ/m^3
piezoelectric coefficient d: 500 pm/V
relative permittivity (rough): 3000
coupling k squared: 0.471
source energy: 78.1 kJ/m^3
energy left stored: 53.1 kJ/m^3
delivered / source energy: 0.32
open-lead release work: 13.2 kJ/m^3
switching-onset stress (rough): 30 MPa
stress-capped work: 21 kJ/m^3
large-signal modulus (rough): 30 GPa
work at that modulus: 15 kJ/m^3
passive length fraction: 0.1
work with passive layers: 20.25 kJ/m^3
loss tangent (rough): 0.1
dielectric loss per cycle: 8.3 kJ/m^3
heat capacity (rough): 420 J/(kg K)
adiabatic heating per cycle: 2.5 mK
heating rate at 100 Hz: 0.25 K/s
temperature rise considered: 20 K
expansion coefficient (rough): 5 ppm/K
thermal / free strain: 0.1
d change per kelvin (rough): 0.2 percent
energy change from d: 8.2 percent
breakdown field (rough): 8 kV/mm
drive / breakdown field: 0.25
lowest longitudinal resonance: 31.6 kHz
all good
```
